## 1. The oscillator strength from the polarizability

A calculation of excited states ends with a list of transition energies and dipole matrix elements. To turn the list into an absorption spectrum, one chooses a line width and must then decide how high to draw each line. The width may come from the temperature, from collisions or from the resolution of an instrument, but the height is not free: the area under the line is fixed by the matrix element and the transition frequency. The same area, together with the number of atoms in the column and the width of the line in the gas itself, decides whether a column of gas is transparent at the centre of a line. A spectrum plotted against angular frequency but scaled with the area that belongs to ordinary frequency is too low by a factor $2\pi$, so the variable of integration matters as much as the constant.

The area is proportional to a dimensionless number, the oscillator strength $f$. It states how many classical electrons on springs would respond to light as the transition does. We find the response of such an electron, then that of an atom, and compare the two.

### The classical oscillator

Gaussian units are used, $m$ is the electron mass, and the electron has charge $-e$ with $e>0$. The light is polarised along $z$, and its wavelength is much larger than the atom, so that the field has one value over the whole atom. This is the electric dipole approximation. Let

$$E(t)=E_0\cos\omega t=\mathrm{Re}\,(E_0e^{-i\omega t}),\qquad \omega>0, \tag{1}$$

with real $E_0$. An electron bound by a spring of natural frequency $\omega_0$, with a friction force $-m\gamma\dot z$, obeys

$$m\ddot z=-m\omega_0^2z-m\gamma\dot z-eE(t). \tag{2}$$

After the free motion has died out, the electron moves at the frequency of the field. We insert $z=\mathrm{Re}\,(\tilde z e^{-i\omega t})$. Each time derivative brings a factor $-i\omega$, so $\ddot z$ gives $-\omega^2\tilde z$ and $-m\gamma\dot z$ gives $+i\omega m\gamma\tilde z$. Moving all terms in $\tilde z$ to the left,

$$m(\omega_0^2-\omega^2-i\gamma\omega)\,\tilde z=-eE_0. \tag{3}$$

The dipole moment is $p=-ez$. Its complex amplitude $-e\tilde z$ is written as $\alpha E_0$, which defines the polarizability $\alpha$. The two minus signs cancel:

$$\alpha_{\rm cl}(\omega)=\frac{e^2}{m}\,\frac{1}{\omega_0^2-\omega^2-i\gamma\omega}. \tag{4}$$

At low frequency the dipole follows the field, and $\alpha_{\rm cl}\to e^2/(m\omega_0^2)$. When $\omega$ is much larger than both $\omega_0$ and $\gamma$, the spring and the friction no longer matter, and $\alpha_{\rm cl}\to-e^2/(m\omega^2)$, the response of a free electron.

### Absorbed power and cross section

The field does work on the charge at the rate $(-eE)\dot z=E\,\dot p$. Write $\alpha=\alpha'+i\alpha''$ with real $\alpha'$ and $\alpha''$. Then

$$p(t)=\mathrm{Re}\,(\alpha E_0e^{-i\omega t})=E_0(\alpha'\cos\omega t+\alpha''\sin\omega t), \tag{5}$$

$$E\,\dot p=\omega E_0^2\left(-\alpha'\sin\omega t\cos\omega t+\alpha''\cos^2\omega t\right). \tag{6}$$

Over one cycle the first product averages to zero and $\cos^2\omega t$ averages to one half. The mean absorbed power is therefore

$$P=\tfrac12\,\omega\,\alpha''(\omega)\,E_0^2. \tag{7}$$

The part of the dipole in phase with the field borrows energy and returns it within each cycle; the part a quarter cycle behind takes energy from the field.

In a plane wave in vacuum the magnetic field equals the electric field in size, and the energy flux is $cE^2/4\pi$. Its cycle average is the intensity $I=cE_0^2/8\pi$. The absorption cross section is the absorbed power divided by the intensity:

$$\sigma(\omega)=\frac{P}{I}=\frac{4\pi\omega}{c}\,\mathrm{Im}\,\alpha(\omega). \tag{8}$$

Here "absorbed" means taken from the field by the dipole, including any power that is then radiated again as scattered light. Nothing in (5) to (8) refers to a spring, so (8) holds for any system whose dipole responds linearly and steadily to the field. The field in (8) is the one that acts on the atom. In a dilute gas this is the incident field; in a dense medium the neighbours add their own.

### The response of an atom

Let the atom be in its lower state $|0\rangle$, which is spherically symmetric and non-degenerate. Its other states are $|k\rangle$, and their energies above $|0\rangle$ are $\hbar\omega_k>0$. A sum over $k$ includes an integral over the continuum. The operator $z$ is the sum of the $z$ coordinates of all electrons, and $z_{k0}=\langle k|z|0\rangle$. The dipole operator is $-ez$, so the energy of the atom in the field is $-(-ez)E=+ezE(t)$.

A field that starts suddenly leaves oscillations at the atom's own frequencies, and without damping those that belong to discrete levels never decay. We avoid them by letting the field grow slowly from zero at a rate $\eta>0$:

$$E(t)=E_0e^{\eta t}\cos\omega t=\tfrac12E_0\left(e^{-i\Omega t}+e^{i\Omega^*t}\right),\qquad \Omega=\omega+i\eta. \tag{9}$$

To first order in the field the state is, apart from a common phase,

$$|\psi(t)\rangle=|0\rangle+\sum_k c_k(t)\,e^{-i\omega_kt}|k\rangle . \tag{10}$$

The change in the amplitude of $|0\rangle$ is of second order and is dropped. Projecting the Schrödinger equation on $|k\rangle$ gives

$$i\hbar\,\dot c_k=e\,z_{k0}\,E(t)\,e^{i\omega_kt}. \tag{11}$$

We insert (9) and integrate from $t=-\infty$, where $c_k=0$. Both exponentials contain the factor $e^{\eta t}$, so the lower limit contributes nothing:

$$c_k(t)=\frac{eE_0z_{k0}}{2i\hbar}\left[\frac{e^{i(\omega_k-\Omega)t}}{i(\omega_k-\Omega)}+\frac{e^{i(\omega_k+\Omega^*)t}}{i(\omega_k+\Omega^*)}\right]. \tag{12}$$

The product of the two factors $1/i$ is $-1$. Hence

$$c_ke^{-i\omega_kt}=-\frac{eE_0z_{k0}}{2\hbar}\left[\frac{e^{-i\Omega t}}{\omega_k-\Omega}+\frac{e^{i\Omega^*t}}{\omega_k+\Omega^*}\right]. \tag{13}$$

The first term is large when $\omega$ is near $\omega_k$; the second has no resonance at positive $\omega$. Both are needed for the match with a spring.

The spherical state $|0\rangle$ has no permanent dipole. To first order the mean dipole comes from the cross terms between $|0\rangle$ and $|k\rangle$:

$$\langle p\rangle=-e\sum_k\left(z_{k0}^*\,c_ke^{-i\omega_kt}+\text{complex conjugate}\right). \tag{14}$$

With (13) the minus signs cancel, and $z_{k0}^*z_{k0}=|z_{k0}|^2$. We collect the terms in $e^{-i\Omega t}$. One is the first term of (13). The other is the conjugate of the second term of (13), which is $e^{-i\Omega t}/(\omega_k+\Omega)$. Their sum is

$$\frac1{\omega_k-\Omega}+\frac1{\omega_k+\Omega}=\frac{2\omega_k}{\omega_k^2-\Omega^2}. \tag{15}$$

The remaining terms, in $e^{i\Omega^*t}$, are the complex conjugates of these. A quantity plus its conjugate is twice its real part, which removes the factor $\tfrac12$ in (13). Therefore $\langle p\rangle=\mathrm{Re}\,[\alpha(\Omega)E_0e^{-i\Omega t}]$ with

$$\alpha(\Omega)=\sum_k\frac{2e^2\omega_k|z_{k0}|^2}{\hbar}\,\frac{1}{\omega_k^2-\Omega^2}. \tag{16}$$

### The match

Each term of (16) has the frequency dependence of an oscillator. Since $\Omega^2=\omega^2-\eta^2+2i\eta\omega$,

$$\omega_k^2-\Omega^2=(\omega_k^2+\eta^2)-\omega^2-i(2\eta)\omega. \tag{17}$$

This is the denominator of (4) with $\omega_0^2=\omega_k^2+\eta^2$ and $\gamma=2\eta$. What remains is a constant factor. We pull out $e^2/m$, as in (4), and call the rest $f_k$:

$$\alpha(\Omega)=\frac{e^2}{m}\sum_k\frac{f_k}{\omega_k^2-\Omega^2},\qquad f_k=\frac{2m\omega_k}{\hbar}|z_{k0}|^2. \tag{18}$$

This defines the oscillator strength for absorption. It has no dimension, because $\hbar/(m\omega_k)$ is the square of a length. If several upper states share the frequency $\omega_k$, they contribute to the same resonance, and the strength of the line is the sum of their $f$ values.

To linear order the atom thus responds as a set of classical oscillators, one for each transition frequency, each counted $f_k$ times. The match concerns the mean dipole. It does not mean that an electron in the atom moves on a spring, and $f_k$ need not be an integer.

The width $2\eta$ in (17) is not a property of the atom. It reflects the finite time $1/\eta$ over which the field has been present. The steady situation assumed in (8) is reached as $\eta\to0$, and that limit is taken after the area has been found.

### Direction of polarisation

For a spherical lower state, $f$ can be written without a preferred axis. The three functions $x|0\rangle$, $y|0\rangle$ and $z|0\rangle$, with each coordinate summed over the electrons, rotate into one another like the components of a vector. A level that they reach therefore contains three states $|X\rangle,|Y\rangle,|Z\rangle$ with the same behaviour. The reflection $x\to-x$ multiplies $|X\rangle$ by one sign and both $y|0\rangle$ and $z|0\rangle$ by the opposite sign, so $\langle X|y|0\rangle=\langle X|z|0\rangle=0$. The same holds for the other pairs. Rotations make the three remaining elements equal:

$$\langle X|x|0\rangle=\langle Y|y|0\rangle=\langle Z|z|0\rangle=D. \tag{19}$$

For light polarised along a real unit vector $\mathbf n$, the summed squares are $|D|^2(n_x^2+n_y^2+n_z^2)=|D|^2$, whatever the direction. If all three components of $\mathbf r$ are kept, each upper state contributes $|D|^2$, and the sum is $3|D|^2$. The strength of the line is thus

$$f=\frac{2m\omega_k}{\hbar}|D|^2=\frac{2m\omega_k}{3\hbar}\sum_{\rm upper}|\langle k|\mathbf r|0\rangle|^2. \tag{20}$$

The factor $\tfrac13$ belongs to the full vector and is absent when $z$ alone is used. If the lower level is itself degenerate, (20) does not apply as it stands, because the result depends on how the lower states are populated.

### How much strength there is

Let the Hamiltonian be $H_0=\sum_jp_j^2/2m+V$, where $V$ depends on the positions alone, and let $P_z$ be the total electron momentum along $z$. Since $V$ commutes with $z$, $[H_0,z]=-i\hbar P_z/m$. Taking the element between $|k\rangle$ and $|0\rangle$ gives

$$\omega_kz_{k0}=-\frac im\langle k|P_z|0\rangle,\qquad \omega_kz_{k0}^*=+\frac im\langle0|P_z|k\rangle. \tag{21}$$

We write $\omega_k|z_{k0}|^2$ as half the sum of two equal terms, using the first relation in one and the second in the other. The sum over $k$ may include $k=0$, which adds zero, and completeness then gives

$$\sum_k\omega_k|z_{k0}|^2=-\frac{i}{2m}\langle0|zP_z-P_zz|0\rangle=\frac{\hbar N}{2m}, \tag{22}$$

because $[z,P_z]=i\hbar N$ for $N$ electrons. Multiplication by $2m/\hbar$ yields

$$\sum_kf_k=N. \tag{23}$$

At frequencies far above all important transitions, (18) then becomes $-Ne^2/(m\omega^2)$, the response of $N$ free electrons. The derivation fails if $V$ does not commute with $z$, as for a nonlocal pseudopotential; the extra commutator then adds to (22).

## 2. The area under an absorption line

The symbols carried over are these. An atom in a spherical, non-degenerate lower state $|0\rangle$ absorbs weak light of angular frequency $\omega$ polarised along $z$. The line at $\omega_k$ has oscillator strength $f_k=(2m\omega_k/\hbar)|z_{k0}|^2$, summed over upper states of equal energy. Its part of the polarizability is $f_k$ times that of a classical electron on a spring,

$$\alpha_k=\frac{e^2}{m}\,\frac{f_k}{\omega_0^2-\omega^2-i\gamma\omega}, \tag{24}$$

where $\gamma=2\eta$ and $\omega_0^2=\omega_k^2+\eta^2$ for a field that grows at the rate $\eta$. The cross section in a steady field is $\sigma=(4\pi\omega/c)\,\mathrm{Im}\,\alpha$.

### The integral

For real $A$ and $B$, $\mathrm{Im}\,[1/(A-iB)]=B/(A^2+B^2)$. With $A=\omega_0^2-\omega^2$ and $B=\gamma\omega$, the cross section of the line is

$$\sigma_k(\omega)=\frac{4\pi e^2f_k}{mc}\,\frac{\gamma\omega^2}{(\omega_0^2-\omega^2)^2+\gamma^2\omega^2}. \tag{25}$$

At $\omega=\omega_0$ the last fraction equals $1/\gamma$, so a narrower line is taller. To find the area, let $J$ be the integral of the fraction over all positive frequencies. Dividing numerator and denominator by $\omega^2$,

$$J=\int_0^\infty\frac{\gamma\,d\omega}{u^2+\gamma^2},\qquad u=\omega-\frac{\omega_0^2}{\omega}. \tag{26}$$

Now replace $\omega$ by $\omega_0^2/\omega$. This exchanges the ends of the interval, and the minus sign from the differential puts them back in order. It changes $u$ into $-u$, which leaves $u^2$ alone, and $d\omega$ becomes $(\omega_0^2/\omega^2)\,d\omega$. Hence also

$$J=\int_0^\infty\frac{\gamma}{u^2+\gamma^2}\,\frac{\omega_0^2}{\omega^2}\,d\omega. \tag{27}$$

We add (26) and (27). The factor that appears is the derivative of $u$, since $du=(1+\omega_0^2/\omega^2)\,d\omega$, and $u$ runs from $-\infty$ to $\infty$:

$$2J=\int_{-\infty}^{\infty}\frac{\gamma\,du}{u^2+\gamma^2}=\pi,\qquad J=\frac\pi2. \tag{28}$$

Neither $\gamma$ nor $\omega_0$ is left. The area is the same for a sharp resonance and for an oscillator so strongly damped that it hardly has a peak, provided that the integral covers all frequencies and the damping has the form in (24). Multiplying (28) by the prefactor in (25) gives

$$\int_0^\infty\sigma_k\,d\omega=\frac{2\pi^2e^2}{mc}f_k. \tag{29}$$

The ordinary frequency is $\nu=\omega/2\pi$, so $d\nu=d\omega/2\pi$ and

$$\int_0^\infty\sigma_k\,d\nu=\frac{\pi e^2}{mc}f_k. \tag{30}$$

The limit of a steady field can now be taken. As $\eta\to0$ the width $2\eta$ goes to zero and the centre moves to $\omega_k$, while the area keeps its value. Outside any fixed interval around $\omega_k$ the denominator of (25) stays away from zero, so the contribution from there vanishes in proportion to $\gamma$. The whole area therefore gathers at the line.

### The constant

With $e=4.80320\times10^{-10}$ esu, $m=9.10938\times10^{-28}$ g and $c=2.997925\times10^{10}$ cm/s,

$$\frac{\pi e^2}{mc}=\frac{\pi\,(4.80320\times10^{-10})^2}{(9.10938\times10^{-28})(2.997925\times10^{10})}=0.02654\ \mathrm{cm^2\,Hz}. \tag{31}$$

The unit follows from $\mathrm{esu^2}=\mathrm{g\,cm^3\,s^{-2}}$; division by $\mathrm{g\,cm\,s^{-1}}$ leaves $\mathrm{cm^2\,s^{-1}}$. In SI units the constant is $2.654\times10^{-6}\ \mathrm{m^2\,Hz}$. For an integral over $\omega$ it is replaced by $0.16676\ \mathrm{cm^2\,rad/s}$, larger by $2\pi$. Planck's constant is absent from (31): it enters through $f_k$.

### The same area from a light pulse

The area has a direct meaning that needs neither a damping constant nor a polarizability. Let a weak pulse $E(t)$ pass the atom, and define $\hat E(\omega)=\int_{-\infty}^{\infty}E(t)e^{i\omega t}dt$. Integrating the first-order equation $i\hbar\dot c_k=ez_{k0}E(t)e^{i\omega_kt}$ over the whole pulse gives $c_k=ez_{k0}\hat E(\omega_k)/(i\hbar)$. The probability of excitation is

$$|c_k|^2=\frac{e^2}{\hbar^2}|z_{k0}|^2\,|\hat E(\omega_k)|^2. \tag{32}$$

The energy absorbed in the line is $\hbar\omega_k$ times this. Using the definition of $f_k$ in the form $\omega_k|z_{k0}|^2/\hbar=f_k/2m$,

$$W_k=\frac{e^2f_k}{2m}\,|\hat E(\omega_k)|^2. \tag{33}$$

The energy that the pulse carries through unit area is $(c/4\pi)\int E^2dt$. By Parseval's theorem this equals $(c/4\pi)\int_{-\infty}^{\infty}|\hat E(2\pi\nu)|^2d\nu$. Since $E$ is real, negative and positive frequencies contribute equally, and the energy per unit area and per unit of positive frequency is

$$\Phi(\nu)=\frac{c}{2\pi}\,|\hat E(2\pi\nu)|^2. \tag{34}$$

Dividing (33) by (34) at the line frequency $\nu_k=\omega_k/2\pi$ gives

$$\frac{W_k}{\Phi(\nu_k)}=\frac{e^2f_k}{2m}\,\frac{2\pi}{c}=\frac{\pi e^2}{mc}f_k. \tag{35}$$

This is the area in (30). A cross section $\sigma_k(\nu)$ absorbs the energy $\int\sigma_k\Phi\,d\nu$, and if $\Phi$ hardly changes across the line, it can be taken out of the integral. The area is thus the energy absorbed per unit of spectral fluence. The result requires a pulse weak enough for first-order theory to hold throughout. A small final $|c_k|^2$ does not by itself guarantee this. In a stronger pulse the absorbed energy is in general no longer proportional to the fluence.

### The 1s–2p line of hydrogen

Take the nonrelativistic hydrogen atom without spin and with an infinitely heavy nucleus. In atomic units, $\hbar=m=e=1$ and lengths are in bohr. The states are

$$\psi_{1s}=\frac{e^{-r}}{\sqrt\pi},\qquad \psi_{2p_0}=\frac{r\cos\theta\,e^{-r/2}}{4\sqrt{2\pi}}. \tag{36}$$

The other two 2p states vary as $e^{\pm i\varphi}$, and their elements of $z$ vanish on integration over $\varphi$. With $z=r\cos\theta$, the radial integrand is $r^4e^{-3r/2}$, of which one factor $r^2$ comes from the volume element:

$$\langle2p_0|z|1s\rangle=\frac{1}{4\sqrt2\,\pi}\cdot\frac{4!}{(3/2)^5}\cdot\frac{4\pi}{3}=\frac{256}{243\sqrt2}=0.74494. \tag{37}$$

Here $4\pi/3$ is the integral of $\cos^2\theta$ over all directions. The transition energy is $\tfrac12-\tfrac18=\tfrac38$ hartree, so

$$f=2\cdot\frac38\cdot\frac{256^2}{2\cdot243^2}=\frac{8192}{19683}=0.41620. \tag{38}$$

The integrated cross section is

$$\int\sigma\,d\nu=0.02654\times0.41620=0.01105\ \mathrm{cm^2\,Hz}. \tag{39}$$

The rest of the strength, $0.58380$, belongs to the other transitions. To divide it, the radial Hamiltonian was diagonalized numerically for s and for p states, each in 25 functions of the form $r^{l+1}e^{-r/2}$ times a Laguerre polynomial in $r$. The 1s–3p line has $f=0.07910$, and the sum over all 25 p states, of which those at positive energy stand for the continuum, is $1.000000$, as (23) requires for one electron. The higher lines and the continuum together hold the remaining $0.50470$.

In a static field the same strengths are weighted by $1/\omega_k^2$. In atomic units the sum $\sum_kf_k/\omega_k^2$ over this basis is $4.500$ bohr$^3$, to which the 2p level contributes $0.41620/0.375^2=2.960$ bohr$^3$. With 42% of the strength it supplies 66% of the static polarizability, because all other transitions lie at higher frequency.

### From area to height

The height of the line needs a profile. Let $\phi(\nu)$ have unit area; then

$$\sigma(\nu)=\frac{\pi e^2}{mc}f\,\phi(\nu),\qquad \int\phi\,d\nu=1. \tag{40}$$

In a gas an atom with velocity $v$ along the line of sight absorbs at $\nu_0(1+v/c)$, with the sign of $v$ chosen accordingly and $v\ll c$. For atoms of mass $M$ at temperature $T$, $v$ has a Gaussian distribution of standard deviation $\sqrt{k_BT/M}$. If the line of a single atom is much narrower than the spread of these shifts, the profile near its centre is very nearly a Gaussian of standard deviation

$$s=\frac{\nu_0}{c}\sqrt{\frac{k_BT}{M}}, \tag{41}$$

and its height at the centre is $\phi(\nu_0)=1/(\sqrt{2\pi}\,s)$. Each atom keeps its area, so averaging over the shifts changes the shape of the line and not the area.

In the model used above $\nu_0=2.4674\times10^{15}$ Hz, which is 0.375 hartree divided by Planck's constant. This value takes the nucleus as infinitely heavy; its finite mass lowers the frequency by a fraction of about $m/M\approx5\times10^{-4}$, which does not matter for the estimate below. For the thermal motion the atom has the mass $M=1.6735\times10^{-24}$ g. At 1000 K the thermal speed $\sqrt{k_BT/M}$ is $2.872\times10^5$ cm/s, and

$$s=2.4674\times10^{15}\times\frac{2.872\times10^{5}}{2.998\times10^{10}}=2.364\times10^{10}\ \mathrm{Hz}. \tag{42}$$

The peak cross section follows from the area:

$$\sigma(\nu_0)=\frac{0.01105}{\sqrt{2\pi}\times2.364\times10^{10}}=1.86\times10^{-13}\ \mathrm{cm^2}. \tag{43}$$

Light that crosses a column of $\mathcal N$ atoms per unit area is weakened by $e^{-\mathcal N\sigma}$. The exponent at line centre reaches one for $\mathcal N=1/\sigma(\nu_0)=5.36\times10^{12}\ \mathrm{cm^{-2}}$. A column well below this value is transparent even at the centre. There the total absorption depends on the area alone, and the temperature need not be known. In a column well above this value the centre is dark, and the total absorption depends on the shape of the line as well.

These figures belong to the model without spin. In the real atom the spin–orbit interaction splits the 2p level by very roughly $10^{10}$ Hz, which is not small compared with $s$. Two displaced Gaussians that share the area have a lower maximum than one, so the real peak is somewhat below (43).

### When the number does not apply

Equation (30) counts absorption from the lower state. An atom in an upper state $|k\rangle$ has a transition down to $|0\rangle$ with frequency $-\omega_k$ and the same $|z_{k0}|^2$. By (18) its strength is $-f_k$, with the same denominator: it gives energy to the field. If a fraction $n_0$ of the atoms is in $|0\rangle$ and a fraction $n'$ in each upper state of the level, the mean area per atom is

$$\int\sigma\,d\nu=\frac{\pi e^2}{mc}f\,(n_0-n'). \tag{44}$$

The simple result needs $n_0$ close to one and $n'$ close to zero. When the two are equal the line disappears, and when $n'$ is larger the light is amplified.

Where neighbouring lines overlap, the area of one line cannot be found by integrating the spectrum directly, but the areas still add, because (18) is a sum. In the continuum the strengths merge into a density $df/d\nu$, and (30) becomes $\sigma(\nu)=(\pi e^2/mc)\,df/d\nu$. With (23), the integral over the whole electronic spectrum is $\pi e^2N/(mc)$. This total rests on the dipole approximation and on a nonrelativistic Hamiltonian.
